# Kick-out diffusion of gold in silicon: the square-root midplane law: test program

```python
"""Gold in a silicon wafer by the kick-out reaction Au_i <-> Au_s + I.
Result under test: midplane c_m = (2/d) sqrt(pi Dstar t), inside a window of c_m.
c, a, v: substitutional gold, interstitial gold and self-interstitials, each
divided by its equilibrium value; d: thickness; Dstar = D_I C_I^eq / C_s^eq.
Scaled position xi = 2x/d (0 midplane, 1 surface), scaled time tau = 4 Dstar t/d^2.
rho = C_I^eq/C_s^eq, kappa = C_i^eq/C_s^eq, supply = D_i C_i^eq/(D_I C_I^eq),
beta = D_V C_V^eq/(D_I C_I^eq), sink = dislocation sink strength * (d/2)^2.
The simulation uses the reaction and species balances, not the reduced equation.
"""
import numpy as np
import sympy as sp
from scipy import sparse
from scipy.constants import k as k_B, e as charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfinv


def laplacian(n):
    """Finite volumes on [0,1], zero flux at 0, fixed value at 1."""
    nodes = 1 - (1 - np.arange(n + 1) / n) ** 2
    h = np.diff(nodes)
    width = np.empty(n)
    width[0] = h[0] / 2
    width[1:] = (h[:-1] + h[1:]) / 2
    right = 1 / (h * width)
    left = np.zeros(n)
    left[1:] = 1 / (h[:-1] * width[1:])
    matrix = sparse.diags([left[1:], -(left + right), right[:-1]],
                          [-1, 0, 1], format="csr")
    edge = np.zeros(n)
    edge[-1] = right[-1]
    return nodes[:-1], matrix, edge


def simulate(taus, rho=1e-7, kappa=1e-4, supply=1e5, beta=0.0, sink=0.0, n=120):
    """Integrate the three species with a fast, finite kick-out rate."""
    xi, lap, edge = laplacian(n)
    rate = 1e6

    def rhs(_, y):
        c, a, v = y[:n], y[n:2 * n], y[2 * n:]
        reaction = rate * (a - c * v)
        da = (supply * (lap @ a + edge) - reaction) / kappa
        dv = (lap @ (v - beta / v) + edge * (1 - beta)
              + reaction - sink * (v - 1)) / rho
        return np.concatenate([reaction, da, dv])

    eye = sparse.identity(n, format="csr")

    def jacobian(_, y):
        c, v = y[:n], y[2 * n:]
        kv, kc = sparse.diags(rate * v), sparse.diags(rate * c)
        dvv = lap @ sparse.diags(1 + beta / v**2) - kc - sink * eye
        return sparse.bmat([
            [-kv, rate * eye, -kc],
            [kv / kappa, (supply * lap - rate * eye) / kappa, kc / kappa],
            [-kv / rho, rate * eye / rho, dvv / rho]], format="csc")

    start = np.concatenate([np.zeros(2 * n), np.ones(n)])
    run = solve_ivp(rhs, (0, taus[-1]), start, method="BDF", jac=jacobian,
                    t_eval=taus, rtol=1e-6, atol=1e-9)
    assert run.success, run.message
    return xi, run.y[:n].T, run.y[n:2 * n].T


# Separated solution: symbolic check of the differential equation
x, t = sp.symbols("x t", positive=True)
trial = sp.sqrt(sp.pi * t) * sp.exp(sp.erfinv(x) ** 2)
flux = sp.simplify(sp.diff(trial, x) / trial**2)
assert sp.simplify(sp.diff(trial, t) - sp.diff(flux, x)) == 0

# Eigenvalue by shooting: u'' = -1/u from u=1, u'=0; zero at sqrt(lambda) d/2


def reaches_zero(_, y):
    return y[0] - 1e-4


reaches_zero.terminal = True
shot = solve_ivp(lambda _, y: [y[1], -1 / y[0]], (0, 2), [1.0, 0.0],
                 events=reaches_zero, rtol=1e-9, atol=1e-11)
eigenvalue = shot.t_events[0][0] ** 2
assert abs(eigenvalue - np.pi / 2) < 3e-4  # stops just short of the zero

# Example inputs, rough typical values for gold in silicon near 1273 K
thickness_um, temperature = 500.0, 1273.0
Dstar, gold_eq, inter_eq = 4e-10, 1e16, 1e12
supply_ratio, kappa_real, beta_real = 100.0, 1e-3, 1.0
dislocations, core_cm, carriers, activation = 1000.0, 1e-7, 1e19, 3.0
half_cm = thickness_um * 1e-4 / 2
rho_real = inter_eq / gold_eq
minutes = np.array([0.1, 1.0, 15.0, 60.0, 240.0])
taus = Dstar * minutes * 60 / half_cm**2
law = 2 / (2 * half_cm) * np.sqrt(np.pi * Dstar * minutes * 60)

xi, ideal, _ = simulate(taus)
mid = ideal[:, 0]
coarse = simulate(taus, n=60)[1][:, 0]
grid_change = np.max(np.abs(coarse[1:] / mid[1:] - 1))
assert grid_change < 5e-3

# Square-root exponent and pointwise two-sided bound
exponent = np.log(mid[2] / mid[1]) / np.log(minutes[2] / minutes[1])
assert abs(exponent - 0.5) < 0.015
for j in range(1, len(minutes)):
    v_sep = np.exp(-erfinv(xi) ** 2) / law[j]
    v_sim = 1 / ideal[j]
    # one per cent covers grid error and the small residual storage and supply
    assert np.all(v_sim > v_sep - 0.01 * v_sim)
    assert np.all(v_sim < v_sep + 1 + 0.01 * v_sim)

# Stored self-interstitials: plateau before any of them leaves the midplane
storage = simulate(taus, rho=rho_real)[1][:, 0]
plateau = (-rho_real + np.sqrt(rho_real**2 + 4 * rho_real)) / 2
assert abs(storage[0] / plateau - 1) < 0.02
assert storage[0] > 2 * law[0]

# Finite gold supply: shifted and rescaled copy of the ideal solution
limited = simulate(taus, supply=supply_ratio, kappa=kappa_real)[1][:, 0]
eps = 1 / supply_ratio
shifted = (1 + eps) * mid[3] / np.sqrt(1 + eps) - eps
assert abs(limited[3] / shifted - 1) < 0.03  # initial state not fully forgotten

# Dislocations: sink strength and prefactor of the square-root law
radius_cm = 1 / np.sqrt(np.pi * dislocations)
strength = 2 * np.pi * dislocations / np.log(radius_cm / core_cm)
sink = strength * half_cm**2


def half_width(lam):
    def integrand(s):
        return 2 * np.exp(-s * s) / np.sqrt(
            2 * lam + sink * np.expm1(-2 * s * s) / s**2)
    return quad(integrand, 0, 8)[0]


lam_sink = brentq(lambda lam: half_width(lam) - 1, sink + 0.01, 20)
gain = np.sqrt(2 * lam_sink / np.pi)
dislocated = simulate(taus, sink=sink)[1][:, 0]
assert gain > 1.03
assert abs(dislocated[1] / mid[1] / gain - 1) < 0.01

vacancy = simulate(taus, beta=beta_real)[1][:, 0]
_, full, full_a = simulate(taus, rho=rho_real, kappa=kappa_real,
                           supply=supply_ratio, beta=beta_real)
full_mid = full[:, 0]
full_exponent = np.log(full_mid[3] / full_mid[2]) / np.log(4)
assert abs(full_mid[3] / law[3] - 1) < 0.25
hot = np.exp(activation * charge / (2 * k_B)
             * (1 / temperature - 1 / (temperature + 10))) - 1

print(f"wafer thickness: {thickness_um:.0f} um; temperature: {temperature:.0f} K")
print(f"Dstar (rough): {Dstar:.1e} cm2/s")
print(f"C_s^eq (rough): {gold_eq:.1e} cm^-3; C_I^eq (rough): {inter_eq:.1e} cm^-3")
print(f"D_I implied: {Dstar / rho_real:.1e} cm2/s")
print(f"D_i C_i^eq/(D_I C_I^eq) (rough): {supply_ratio:.0f}; eps: {eps:.3f}")
print(f"C_i^eq/C_s^eq (rough): {kappa_real:.1e}")
print(f"D_V C_V^eq/(D_I C_I^eq) (rough): {beta_real:.1f}")
print(f"lambda d^2/4 by shooting: {eigenvalue:.4f}; pi/2: {np.pi / 2:.4f}")
print(f"time at which the law would give c_m=1: "
      f"{half_cm**2 / (np.pi * Dstar) / 3600:.1f} h")
print("midplane c_m: time (min), law, ideal simulation, combined model")
for row in zip(minutes, law, mid, full_mid):
    print("  {:6.1f}  {:.5f}  {:.5f}  {:.5f}".format(*row))
print(f"law at 60 min: C_m = {law[3] * gold_eq:.2e} cm^-3")
print(f"ideal simulation at 60 min: C_m = {mid[3] * gold_eq:.2e} cm^-3")
print(f"combined model at 60 min: C_m = {full_mid[3] * gold_eq:.2e} cm^-3")
print(f"lower bound c_sep/(1+c_sep) at 60 min: {law[3] / (1 + law[3]):.5f}")
print(f"exponent, ideal, 1 to 15 min: {exponent:.4f}")
print(f"exponent, combined, 15 to 60 min: {full_exponent:.4f}")
print("profile at 60 min: depth (um), separated c, ideal simulation c")
for place in (0.8, 0.5, 0.0):
    separated = law[3] * np.exp(erfinv(place) ** 2)
    simulated = 1 / np.interp(place, xi, 1 / ideal[3])
    print(f"  {(1 - place) * thickness_um / 2:5.0f}  {separated:.5f}  {simulated:.5f}")
print(f"storage plateau c_0: formula {plateau:.5f}, simulated {storage[0]:.5f}")
print("change of c_m at 60 min against the ideal simulation:")
for name, values in (("stored self-interstitials", storage),
                     ("finite gold supply", limited),
                     ("vacancy channel", vacancy),
                     ("dislocations", dislocated)):
    print(f"  {name}: {100 * (values[3] / mid[3] - 1):+.2f} %")
print(f"combined model against the law at 60 min: "
      f"{100 * (full_mid[3] / law[3] - 1):+.2f} %")
print(f"supply-shift formula at 60 min: {shifted:.5f}; simulated: {limited[3]:.5f}")
print(f"midplane a in combined model at 60 min: {full_a[3, 0]:.3f}")
print(f"dislocation density: {dislocations:.0f} cm^-2; core radius: {core_cm * 1e7:.0f} nm")
print(f"sink strength k^2: {strength:.0f} cm^-2")
print(f"dislocation prefactor gain: quadrature {gain:.4f}, "
      f"simulated {dislocated[1] / mid[1]:.4f}")
print(f"sink strength equal to lambda: {np.pi / 2 / half_cm**2:.0f} cm^-2")
print(f"activation energy of Dstar (rough): {activation:.1f} eV")
print(f"change of c_m for +10 K: {100 * hot:+.1f} %")
print(f"intrinsic carriers (rough): {carriers:.1e} cm^-3; "
      f"C_s^eq/n_i: {gold_eq / carriers:.1e}")
print(f"largest c_m change on halving the grid: {100 * grid_change:.3f} %")
print("done: every assertion held")
```

Running it gives:

```
wafer thickness: 500 um; temperature: 1273 K
Dstar (rough): 4.0e-10 cm2/s
C_s^eq (rough): 1.0e+16 cm^-3; C_I^eq (rough): 1.0e+12 cm^-3
D_I implied: 4.0e-06 cm2/s
D_i C_i^eq/(D_I C_I^eq) (rough): 100; eps: 0.010
C_i^eq/C_s^eq (rough): 1.0e-03
D_V C_V^eq/(D_I C_I^eq) (rough): 1.0
lambda d^2/4 by shooting: 1.5707; pi/2: 1.5708
time at which the law would give c_m=1: 138.2 h
midplane c_m: time (min), law, ideal simulation, combined model
     0.1  0.00347  0.00342  0.00000
     1.0  0.01098  0.01094  0.00280
    15.0  0.04254  0.04234  0.03228
    60.0  0.08508  0.08422  0.07489
   240.0  0.17016  0.16610  0.16184
law at 60 min: C_m = 8.51e+14 cm^-3
ideal simulation at 60 min: C_m = 8.42e+14 cm^-3
combined model at 60 min: C_m = 7.49e+14 cm^-3
lower bound c_sep/(1+c_sep) at 60 min: 0.07841
exponent, ideal, 1 to 15 min: 0.4996
exponent, combined, 15 to 60 min: 0.6070
profile at 60 min: depth (um), separated c, ideal simulation c
     50  0.19340  0.18161
    125  0.10681  0.10481
    250  0.08508  0.08422
storage plateau c_0: formula 0.00995, simulated 0.00994
change of c_m at 60 min against the ideal simulation:
  stored self-interstitials: -1.71 %
  finite gold supply: -11.07 %
  vacancy channel: +1.54 %
  dislocations: +7.04 %
combined model against the law at 60 min: -11.98 %
supply-shift formula at 60 min: 0.07464; simulated: 0.07490
midplane a in combined model at 60 min: 0.884
dislocation density: 1000 cm^-2; core radius: 1 nm
sink strength k^2: 520 cm^-2
dislocation prefactor gain: quadrature 1.0739, simulated 1.0735
sink strength equal to lambda: 2513 cm^-2
activation energy of Dstar (rough): 3.0 eV
change of c_m for +10 K: +11.2 %
intrinsic carriers (rough): 1.0e+19 cm^-3; C_s^eq/n_i: 1.0e-03
largest c_m change on halving the grid: 0.001 %
done: every assertion held
```
